# Can a current-matched hemisphere give the rate constant of a disk?: verification in Python

```python
"""
Result under test: a hemisphere chosen to have the same steady limiting current
as an inlaid disk (r = 2a/pi) returns an apparent rate constant k_h with
k_h/k -> pi^2/8 = 1.234 when K = k a/D -> 0; the ratio falls as K grows and
finally drops below 1.
Symbols: a disk radius, r hemisphere radius, D diffusion coefficient, k uniform
heterogeneous rate constant, K = k a/D, f = current / limiting current,
eta = sqrt(1 - rho^2/a^2) on the disk, phi = reversible prefactor of the wave.
Dimensionless parts use a = D = bulk concentration = 1.
"""
import numpy as np
import sympy as sp
import scipy.sparse as sparse
from scipy.sparse.linalg import spsolve
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import ellipkm1, eval_legendre, gammaln

pi = np.pi

# ---- hemisphere with first-order surface kinetics, from its radial equation
x, r0, Ds, ks = sp.symbols("x r0 D k", positive=True)
cf = sp.Function("c")
general = sp.dsolve(x * cf(x).diff(x, 2) + 2 * cf(x).diff(x), cf(x)).rhs
C1, C2 = sp.symbols("C1 C2")
far_value = sp.limit(general, x, sp.oo)
surface_balance = (Ds * general.diff(x) - ks * general).subs(x, r0)
sol = sp.solve([far_value - 1, surface_balance], [C1, C2], dict=True)[0]
hemi_flux = 2 * sp.pi * r0**2 * Ds * general.subs(sol).diff(x).subs(x, r0)
assert sp.simplify(hemi_flux / (2 * sp.pi * Ds * r0) - 1 / (1 + Ds / (ks * r0))) == 0
assert sp.simplify(sp.limit(hemi_flux, ks, sp.oo) - 2 * sp.pi * Ds * r0) == 0


# ---- surface depletion caused by a given flux, from the Coulomb kernel
def depletion(flux_times_eta, rho):
    def integrand(t):
        s = np.sin(t)
        m1 = max(((rho - s) / (rho + s)) ** 2, 1e-300)
        return flux_times_eta(np.cos(t)) * s * 4 * ellipkm1(m1) / (rho + s) / (2 * pi)
    split = np.arcsin(rho)
    return (quad(integrand, 0, split, limit=200)[0]
            + quad(integrand, split, pi / 2, limit=200)[0])


# ---- Legendre solution of the disk with uniform rate constant
N = 160
order = np.arange(N)
gam = 2 * np.exp(2 * (gammaln(order + 1) - gammaln(order + 0.5)))
for n in (0, 1, 3):
    for rho in (0.35, 0.8):
        eta = np.sqrt(1 - rho**2)
        direct = depletion(lambda e: gam[n] * eval_legendre(2 * n, e), rho)
        assert abs(direct - eval_legendre(2 * n, eta)) < 1e-6

node, weight = np.polynomial.legendre.leggauss(2 * N + 20)
node, weight = (node + 1) / 2, weight / 2
P = np.array([eval_legendre(2 * n, node) for n in order])
M = (P * (weight * node)) @ P.T
diag = gam / (4 * order + 1)


def disk_fraction(K, size=N):
    matrix = np.diag(diag[:size]) + K * M[:size, :size]
    return np.linalg.solve(matrix, K * M[:size, 0])[0]


def ratio(K):
    """Apparent over true rate constant, by inverting the hemisphere law."""
    f = disk_fraction(K)
    return (pi / 2) * f / (1 - f) / K


# ---- independent finite-volume solution in oblate spheroidal coordinates
def disk_fraction_grid(K, n=120):
    h, d = (pi / 2) / n, 1.0 / n
    eta = (np.arange(n) + 0.5) * d
    face = (1 - (np.arange(1, n) * d) ** 2) / d**2
    main = np.zeros(n)
    main[:-1] -= face
    main[1:] -= face
    L = sparse.diags([face, main, face], [-1, 0, 1])
    up = np.ones(n - 1)
    up[0] = 2.0
    T = sparse.diags([np.ones(n - 1), -2 * np.ones(n), up], [-1, 0, 1]) / h**2
    inv_cos2 = 1 / np.cos(np.arange(n) * h) ** 2
    A = sparse.kron(T, sparse.identity(n)) + sparse.kron(sparse.diags(inv_cos2), L)
    reaction = np.zeros(n * n)
    reaction[:n] = -2 * eta * K / h
    rhs = np.zeros(n * n)
    rhs[-n:] = -1 / h**2
    conc = spsolve((A + sparse.diags(reaction)).tocsc(), rhs)
    return (pi / 2) * np.sum(eta * K * conc[:n]) * d


grid_check = {K: disk_fraction_grid(K) for K in (0.1, 1.0, 10.0)}
for K, value in grid_check.items():
    assert abs(value / disk_fraction(K) - 1) < 2e-3   # second-order grid error
for K in (1.0, 100.0):
    assert abs(disk_fraction(K, 80) - disk_fraction(K)) < 1e-6

# ---- slow limit, mean depletion of uniform flux, and two-sided bounds
slow_limit = pi**2 / 8
assert abs(ratio(1e-4) - slow_limit) < 1e-4
g, gw = np.polynomial.legendre.leggauss(40)
g, gw = (g + 1) / 2, gw / 2
mean_depletion = sum(2 * w * q * depletion(lambda e: e, q) for q, w in zip(g, gw))
assert abs(mean_depletion - 8 / (3 * pi)) < 1e-5
slope = 8 / (3 * pi) - pi / 4
assert abs((slow_limit / ratio(0.01) - 1) / 0.01 - slope) < 5e-4
K_table = [0.01, 0.1, 1.0, 3.0, 10.0, 30.0, 100.0]
f_table = [disk_fraction(K) for K in K_table]
R_table = [ratio(K) for K in K_table]
for K, f in zip(K_table, f_table):
    total = 1 / (4 * f)
    assert 0.25 + 1 / (pi * K) < total < 8 / (3 * pi**2) + 1 / (pi * K)
assert np.all(np.diff(R_table) < 0)
K_cross = brentq(lambda K: ratio(K) - 1, 2, 60)
K_half = brentq(lambda K: disk_fraction(K) - 0.5, 0.1, 10)

# ---- fast limit: the rim gives a logarithm with unit slope
log_part = [pi * K * (1 - disk_fraction(K)) for K in (1000.0, 4000.0)]
log_slope = (log_part[1] - log_part[0]) / np.log(4.0)
assert abs(log_slope - 1) < 0.05      # remaining terms are of order ln(K)^2/K

# ---- two species with unequal D reduce to the one-species function
kf, kb, DO, DR = 0.9, 0.4, 1.0, 1.7
block = np.block([[DO * np.diag(diag) + kf * M, kb * M],
                  [kf * M, DR * np.diag(diag) + kb * M]])
coupled = np.linalg.solve(block, kf * np.concatenate([M[:, 0], M[:, 0]]))[0]
Lam = kf / DO + kb / DR
assert abs(coupled - (kf / DO) / Lam * disk_fraction(Lam)) < 1e-9

# ---- worked example: rough values for Fe(III)/Fe(II) in acid at platinum
F = const.physical_constants["Faraday constant"][0]
temp = 298.15
thermal = const.R * temp / F                 # V
a = 500e-7                                   # cm
D = 5e-6                                     # cm2/s, both species
k0 = 5e-3                                    # cm/s
alpha = 0.5
conc = 5e-6                                  # mol/cm3
I_L = 4 * F * D * conc * a                   # A
r_match = I_L / (2 * pi * F * D * conc)      # what the experimenter infers


def rates(E, k_std, al):
    y = E / thermal
    return k_std * np.exp(-al * y), k_std * np.exp((1 - al) * y)


def disk_current(E):
    kred, kox = rates(E, k0, alpha)
    return I_L * kred / (kred + kox) * disk_fraction((kred + kox) * a / D)


def hemi_current(E, k_std, al=alpha):
    kred, kox = rates(E, k_std, al)
    area = 2 * pi * r_match**2
    return F * area * conc * kred / (1 + (kred + kox) * r_match / D)


K_E0 = 2 * k0 * a / D
I_E0 = disk_current(0.0)
k_app = brentq(lambda k: hemi_current(0.0, k) - I_E0, k0 / 5, 5 * k0)
assert abs(k_app / k0 - ratio(K_E0)) < 1e-8
assert 1.22 < k_app / k0 < slow_limit

E_grid = np.linspace(0.05, -0.40, 91)
wave = np.array([disk_current(E) for E in E_grid]) / I_L
fixed = least_squares(lambda p: hemi_current(E_grid, k0 * np.exp(p[0])) / I_L - wave,
                      [0.0], xtol=1e-12, ftol=1e-12)
free = least_squares(lambda p: hemi_current(E_grid, k0 * np.exp(p[0]), p[1]) / I_L - wave,
                     [0.0, alpha], xtol=1e-12, ftol=1e-12)
fit_fixed, fit_free, alpha_free = np.exp(fixed.x[0]), np.exp(free.x[0]), free.x[1]
misfit = np.max(np.abs(free.fun))
assert 1 < fit_fixed < slow_limit
assert alpha_free < alpha
E_half_disk = brentq(lambda E: disk_current(E) / I_L - 0.5, -0.4, 0.0)
E_half_hemi = brentq(lambda E: hemi_current(E, k0) / I_L - 0.5, -0.4, 0.0)
assert E_half_disk > E_half_hemi

# ---- sizes of neglected effects, with rough inputs
kappa, ionic, scan = 0.3, 1.0, 0.010         # S/cm, mol/L, V/s
layer, sheath, recess, lam = 0.02, 50e-4, 10e-7, 1.0   # cm, cm, cm, eV
ohmic = I_L / (4 * kappa * a)
debye = np.sqrt(78 * const.epsilon_0 * const.R * temp / (2 * F**2 * ionic * 1e3))
transport_no = 9 * F * D * conc / thermal / kappa
t_scan = thermal / scan
transient = r_match / np.sqrt(pi * D * t_scan)
convection = r_match / layer
leak = a / (pi * sheath)
recess_k = (1 + 4 * recess / (pi * a)) ** 2 - 1
marcus = np.exp(-E_half_disk**2 / (4 * lam * thermal))

print(f"Matched radius r/a = {r_match / a:.4f}")
print(f"Area ratio hemisphere/disk = {2 * r_match**2 / a**2:.4f}")
print(f"Slow limit of k_h/k = {slow_limit:.4f}; numerical at K=1e-4: {ratio(1e-4):.4f}")
print(f"Equal-area hemisphere: limiting current ratio = {2 * pi / np.sqrt(2) / 4:.4f}")
print(f"Mean depletion, uniform flux (units flux*a/D) = {mean_depletion:.5f}")
print(f"Coefficient s in lower bound = {slope:.5f}")
print(f"K where lower bound reaches 1 = {(slow_limit - 1) / slope:.3f}")
print("K = ka/D, f = I/I_L, k_h/k:")
for K, f, R in zip(K_table, f_table, R_table):
    print(f"  {K:7.2f}  {f:.5f}  {R:.4f}")
for K, value in grid_check.items():
    print(f"Finite-volume f at K={K:g}: {value:.5f}")
print(f"K at f=1/2: {K_half:.4f}; k_h/k there: {ratio(K_half):.4f}")
print(f"K where k_h/k = 1: {K_cross:.3f}; f there: {disk_fraction(K_cross):.4f}")
print(f"Fast limit: slope of pi*K*(1-f) against ln K = {log_slope:.4f}")
print(f"Fast limit: constant C estimated at K=4000 = {log_part[1] - np.log(4000):.3f}")
print("EXAMPLE (rough inputs)")
print(f"Disk radius = {a * 1e7:.0f} nm; D = {D:.1e} cm2/s; c = {conc * 1e6:.1f} mmol/L")
print(f"True k0 = {k0:.2e} cm/s; alpha = {alpha:.2f}; T = {temp:.2f} K")
print(f"Limiting current = {I_L * 1e12:.1f} pA; matched radius = {r_match * 1e7:.1f} nm")
print(f"K at formal potential = {K_E0:.3f}; current there = {I_E0 * 1e12:.2f} pA")
print(f"Apparent k0 at formal potential = {k_app:.3e} cm/s; ratio = {k_app / k0:.4f}")
print(f"Fit range, E-E0: {E_grid[0]:.2f} to {E_grid[-1]:.2f} V, {len(E_grid)} points")
print(f"Whole-wave fit, alpha fixed: k0 ratio = {fit_fixed:.4f}")
print(f"Whole-wave fit, alpha free: k0 ratio = {fit_free:.4f}, alpha = {alpha_free:.4f}")
print(f"Largest misfit of free fit = {100 * misfit:.3f} % of I_L")
print(f"Half-wave E-E0: disk {E_half_disk * 1e3:.2f} mV, hemisphere {E_half_hemi * 1e3:.2f} mV")
print("NEGLECTED EFFECTS (estimates)")
print(f"Inputs: conductivity {kappa} S/cm, ionic strength {ionic} mol/L, scan {scan * 1e3:.0f} mV/s")
print(f"Inputs: still layer {layer * 1e4:.0f} um, sheath radius {sheath * 1e4:.0f} um")
print(f"Inputs: recess {recess * 1e7:.0f} nm, reorganization energy {lam:.1f} eV")
print(f"Ohmic drop at I_L = {ohmic * 1e6:.2f} uV; Debye length = {debye * 1e9:.3f} nm")
print(f"Migration share of Fe(III) flux = {100 * transport_no / 3:.3f} %")
print(f"Transient excess current after a potential step = {100 * transient:.2f} % at t = {t_scan:.2f} s")
print(f"Convection excess = {100 * convection:.2f} %; sheath leakage = {100 * leak:.2f} %")
print(f"Recess: further rise of apparent k, lower bound from uniform flux = {100 * recess_k:.2f} %")
print(f"Rate-law curvature, single electron level: factor on k at half-wave = {marcus:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Matched radius r/a = 0.6366
Area ratio hemisphere/disk = 0.8106
Slow limit of k_h/k = 1.2337; numerical at K=1e-4: 1.2337
Equal-area hemisphere: limiting current ratio = 1.1107
Mean depletion, uniform flux (units flux*a/D) = 0.84883
Coefficient s in lower bound = 0.06343
K where lower bound reaches 1 = 3.684
K = ka/D, f = I/I_L, k_h/k:
     0.01  0.00779  1.2329
     0.10  0.07240  1.2260
     1.00  0.42668  1.1690
     3.00  0.67488  1.0869
    10.00  0.85867  0.9544
    30.00  0.94041  0.8264
   100.00  0.97818  0.7042
Finite-volume f at K=0.1: 0.07240
Finite-volume f at K=1: 0.42668
Finite-volume f at K=10: 0.85868
K at f=1/2: 1.3654; k_h/k there: 1.1505
K where k_h/k = 1: 6.776; f there: 0.8118
Fast limit: slope of pi*K*(1-f) against ln K = 1.0007
Fast limit: constant C estimated at K=4000 = 2.269
EXAMPLE (rough inputs)
Disk radius = 500 nm; D = 5.0e-06 cm2/s; c = 5.0 mmol/L
True k0 = 5.00e-03 cm/s; alpha = 0.50; T = 298.15 K
Limiting current = 482.4 pA; matched radius = 318.3 nm
K at formal potential = 0.100; current there = 17.46 pA
Apparent k0 at formal potential = 6.130e-03 cm/s; ratio = 1.2260
Fit range, E-E0: 0.05 to -0.40 V, 91 points
Whole-wave fit, alpha fixed: k0 ratio = 1.1232
Whole-wave fit, alpha free: k0 ratio = 1.3867, alpha = 0.4683
Largest misfit of free fit = 0.614 % of I_L
Half-wave E-E0: disk -170.02 mV, hemisphere -177.19 mV
NEGLECTED EFFECTS (estimates)
Inputs: conductivity 0.3 S/cm, ionic strength 1.0 mol/L, scan 10 mV/s
Inputs: still layer 200 um, sheath radius 50 um
Inputs: recess 10 nm, reorganization energy 1.0 eV
Ohmic drop at I_L = 8.04 uV; Debye length = 0.303 nm
Migration share of Fe(III) flux = 0.094 %
Transient excess current after a potential step = 0.50 % at t = 2.57 s
Convection excess = 0.16 %; sheath leakage = 0.32 %
Recess: further rise of apparent k, lower bound from uniform flux = 5.16 %
Rate-law curvature, single electron level: factor on k at half-wave = 0.755
ALL CHECKS PASSED
```
